\section{The quasi-steady assumption in the Deal--Grove law}

Steam oxidizes silicon by $\mathrm{Si+2H_2O\to SiO_2+2H_2}$. Let $x$ be the oxide thickness, $C$ the concentration of dissolved water, $C^*$ its value in equilibrium with the gas, and $N_1$ the number of water molecules consumed per unit volume of oxide formed. Gas transfer (coefficient $h$, referred to concentrations in the oxide), diffusion (coefficient $D$) and interface reaction (rate constant $k$) act in series. The Deal--Grove law is
\begin{equation}
x^2+Ax=B(t+\tau),\qquad A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N_1},
\label{eq:dg}
\end{equation}
with $\tau=(x_i^2+Ax_i)/B$ for an initial thickness $x_i$. The assumption examined here is that the diffusion is quasi-steady.

\subsection*{Where it enters}

Take $y$ fixed to the oxide, with the gas at $y=0$ and the silicon at $y=x(t)$. Let $D$, $k$, $h$ and $C^*$ be constant, and let the silicon be bare at $t=0$, so that $\tau=0$. With flux $F=-D\,\partial_yC$, growth rate $v=dx/dt$ and $C_i=C(x,t)$,
\begin{equation}
\partial_tC=-\partial_yF,\qquad F(0)=h[C^*-C(0)],\qquad F(x)=(k+v)C_i,\qquad N_1v=kC_i .
\label{eq:full}
\end{equation}
The term $vC_i$ is the water left dissolved in newly formed oxide. The quasi-steady assumption drops both $\partial_tC$ and $vC_i$, which makes $F$ uniform. Define
\begin{equation}
\varepsilon=\frac{C^*}{N_1},\qquad a=\frac Dk,\qquad b=\frac Dh,\qquad L=x+a+b=x+\frac A2 .
\end{equation}
The resulting profile and growth rate are
\begin{equation}
C_0=C^*\left(1-\frac{y+b}{L}\right),\qquad v_0=\frac{\varepsilon D}{L}=\frac{B}{2x+A},
\label{eq:zero}
\end{equation}
and integrating $v_0$ gives \eqref{eq:dg}.

\subsection*{The first correction}

Now keep both terms. Integrating the diffusion equation from $y$ to $x$ gives
\begin{equation}
F(y)=(k+v)C_i+\int_y^x\partial_tC\,dy' .
\end{equation}
The concentration drop from gas to silicon is $C^*-C_i=F(0)/h+\int_0^xF\,dy/D$. Inserting $F$, exchanging the order of integration and using $C_i=N_1v/k$ yields
\begin{equation}
\varepsilon D=vL+\frac{v^2}{k}(x+b)+\frac1{N_1}\int_0^x(y+b)\,\partial_tC\,dy .
\label{eq:balance}
\end{equation}
Since $v$ is of order $\varepsilon$, and the profile changes in time through $x$, the last two terms are smaller than $vL$ by one order in $\varepsilon$. They may therefore be evaluated with \eqref{eq:zero}, for which $\partial_tC_0=C^*v(y+b)/L^2$ and $v/k=\varepsilon a/L$. Thus $\varepsilon D=v(L+\varepsilon G)$, where
\begin{equation}
G=\frac{a(x+b)}L+\frac{(x+b)^3-b^3}{3L^2}
=\frac{L^3-a^3-b^3}{3L^2}.
\end{equation}
The growth rate is $v=v_0(1-\varepsilon G/L)$ to first order. Integrating $dt/dx=(L+\varepsilon G)/(\varepsilon D)$ from bare silicon gives
\begin{equation}
t=\frac{x^2+Ax}{B}+\Delta t,\qquad
\Delta t=\frac1D\left[\frac{x^2+Ax}{6}-\frac{a^3+b^3}{3}\left(\frac2A-\frac1L\right)\right].
\label{eq:delay}
\end{equation}
At a given thickness, this delay depends on $D$, $k$ and $h$ but not on $C^*$ or $N_1$. With $t_0=(x^2+Ax)/B$, the inequality $G<L/3$ implies
\begin{equation}
\frac{\Delta t}{t_0}<\frac{\varepsilon}{3},
\end{equation}
and the ratio tends to $\varepsilon/3$ for $x\gg A$. At fixed time $t_0$, the oxide is thinner than the Deal--Grove value by
\begin{equation}
\Delta x=v_0\,\Delta t=\frac{B\,\Delta t}{2x+A}
\end{equation}
to first order.

The limit $a,b\to0$ provides an independent check. The full problem then has the similarity solution $x=2\lambda\sqrt{Dt}$ with
\begin{equation}
\varepsilon=\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda
=2\lambda^2\left(1+\tfrac23\lambda^2+\cdots\right).
\end{equation}
Hence $x^2=Bt/(1+\varepsilon/3)$ to first order, in agreement with \eqref{eq:delay}.

\subsection*{Size for a field oxide}

Consider a model steam oxidation that grows 500 nm of field oxide on bare silicon. The assumed parameters are $D=$ 6 × 10⁻¹⁰ $\mathrm{cm^2\,s^{-1}}$, $k=$ 6 × 10⁻⁵ $\mathrm{cm\,s^{-1}}$, $h=$ 10⁻³ $\mathrm{cm\,s^{-1}}$, $C^*=$ 3 × 10¹⁹ $\mathrm{cm^{-3}}$ and $N_1=$ 4.5 × 10²² $\mathrm{cm^{-3}}$. They give $A=$ 212 nm and $\varepsilon=$ 6.67 × 10⁻⁴.

The Deal--Grove time is $t_0=$ 4450 s, and the delay is $\Delta t=$ 0.946 s. The relative delay is 2.13 × 10⁻⁴, below the bound $\varepsilon/3=$ 2.22 × 10⁻⁴. At time $t_0$ the thickness falls short by $\Delta x=$ 0.0624 nm, a fraction 1.25 × 10⁻⁴ of the oxide.

In this model the quasi-steady assumption thus costs less than one part in a thousand in both time and thickness. The small parameter behind this result is $C^*/N_1$: the oxide holds few dissolved water molecules compared with the number consumed to form it.